# Why p-Bonded Elements Keep 8 − N Neighbours: Distorted Simple-Cubic Chains: a program that tests the result

```python
# Result under test: p-bonded simple-cubic nets with N = 5, 6, 7 valence
# electrons distort so that each atom keeps 8-N short bonds.
# Each axis carries chains with hopping t_n, filling f = (N-2)/6 and a
# repulsion A*t_n**m per bond.  For 1 < m < 2 the lowest energy belongs to
# separate two-atom bonds plus lone pairs.  t_d is the hopping of a relaxed
# two-atom bond, which fixes A = 2/(m*t_d**(m-1)).
# pi and s-p hoppings are given as ratios to the sigma hopping.
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar, brentq
from scipy.special import k1

rng = np.random.default_rng(7)
NAMES = {5: "As-like", 6: "Se-like", 7: "halogen-like"}
FILL = {5: 1 / 2, 6: 2 / 3, 7: 5 / 6}
PERIOD = {5: 2, 6: 3, 7: 6}


def chain_bands(hops, nk):
    """Bands of a chain whose unit cell holds len(hops) atoms."""
    p = len(hops)
    k = (np.arange(nk) + 0.5) * 2 * np.pi / nk
    h = np.zeros((nk, p, p), complex)
    for n in range(p):
        ph = np.exp(1j * k) if n == p - 1 else np.ones(nk)
        h[:, n, (n + 1) % p] += hops[n] * ph
        h[:, (n + 1) % p, n] += hops[n] * ph.conj()
    return np.linalg.eigvalsh(h)


# --- Peierls instability: gap and logarithmic energy gain ---------------
slopes = {}
for N in (5, 6, 7):
    f, p = FILL[N], PERIOD[N]
    nocc = round(p * f)
    speed = 2 * np.sin(np.pi * f)
    e_uniform = -4 / np.pi * np.sin(np.pi * f)
    flat = np.sort(chain_bands(np.ones(p), 2000).ravel())
    e_num = 2 * flat[:round(f * flat.size)].sum() / flat.size
    assert abs(e_num - e_uniform) < 1e-4
    for phase in (0.0, np.pi):
        ratio, half_gap = [], []
        for eps in (0.002, 0.004):
            n = np.arange(p)
            mod = eps * np.cos(2 * np.pi * f * n + phase)
            d_q = abs(np.mean(mod * np.exp(2j * np.pi * f * n)))
            bands = chain_bands(1 + mod, 12000)
            gap = bands[:, nocc].min() - bands[:, nocc - 1].max()
            assert abs(gap / (4 * d_q) - 1) < 0.02
            energy = 2 * bands[:, :nocc].sum() / (12000 * p)
            half_gap.append(2 * d_q)
            ratio.append((energy - e_uniform) / (2 * d_q) ** 2)
        slope = (ratio[1] - ratio[0]) / np.log(half_gap[1] / half_gap[0])
        assert abs(slope * np.pi * speed - 1) < 0.05
        slopes[N, phase] = slope


# --- Exact bound: free minimization over all hoppings of a 12-ring ------
def ring_energy(t, empty, m):
    """Energy and gradient from diagonalization, in units of t_d."""
    n = len(t)
    i = np.arange(n)
    j = (i + 1) % n
    h = np.zeros((n, n))
    h[i, j] = h[j, i] = t
    w, v = np.linalg.eigh(h)
    occ = v[:, :n - empty]
    a = 2 / m
    grad = 4 * (occ[i] * occ[j]).sum(1) + a * m * t ** (m - 1)
    return 2 * w[:n - empty].sum() + a * (t ** m).sum(), grad


def search(empty, m, starts=80):
    runs = []
    for s in range(starts):
        spread = 0.05 + 0.9 * s / starts
        t0 = 0.6 * (1 + spread * rng.uniform(-1, 1, 12))
        r = minimize(ring_energy, t0, args=(empty, m), jac=True,
                     method="L-BFGS-B", bounds=[(0, None)] * 12,
                     options={"ftol": 1e-13, "gtol": 1e-8})
        runs.append((r.fun, r.x))
    return min(runs, key=lambda x: x[0])


ring_result = {}
for N in (5, 6, 7):
    empty = round(12 * (1 - FILL[N]))
    best, hop = search(empty, 1.8)
    bound = -2 * (1 - 1 / 1.8) * empty
    assert best > bound - 1e-8 and best < bound + 1e-3
    assert (hop > 0.5).sum() == empty
    ring_result[N] = (best, bound, int((hop > 0.5).sum()))
hard_best, hard_hop = search(4, 2.3)
hard_dimers = -2 * (1 - 1 / 2.3) * 4
assert hard_best < 1.03 * hard_dimers      # separate bonds lose for m > 2

# Inequality behind the bound: holds for m < 2, can fail for m > 2
fails = 0
for _ in range(300):
    t = rng.uniform(0, 1, 12)
    h = np.zeros((12, 12))
    i = np.arange(12)
    h[i, (i + 1) % 12] = h[(i + 1) % 12, i] = t
    s = np.sort(np.abs(np.linalg.eigvalsh(h)))[::2]
    assert (s ** 1.8).sum() <= (t ** 1.8).sum() + 1e-10
    fails += (s ** 2.3).sum() > (t ** 2.3).sum()
assert fails > 0


def optimum(c, bonds, m):
    """Minimum of -c*t + bonds*(2/m)*t**m: hopping and energy over t_d."""
    t = (c / (2 * bonds)) ** (1 / (m - 1))
    return t, -c * t * (1 - 1 / m)


for m in (1.8, 2.2):
    trimer = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], float)
    low = 2 * np.linalg.eigvalsh(trimer)[:2].sum()
    r = minimize_scalar(lambda t: low * t + 2 * (2 / m) * t ** m,
                        bounds=(0.01, 3), method="bounded")
    pred = -2 * (1 - 1 / m) * 2 ** ((m - 2) / (2 * (m - 1)))
    assert abs(r.fun - pred) < 1e-6


def uniform_c(N):
    return 4 / np.pi * np.sin(np.pi * FILL[N])


m_limit = {N: brentq(lambda m: optimum(uniform_c(N), 1, m)[1]
                     + 2 * (1 - FILL[N]) * (1 - 1 / m), 1.5, 4)
           for N in (5, 6, 7)}

# --- Three-dimensional nets ---------------------------------------------
# Atoms are classed by (x+y+z) mod P; (c, a) is a short bond that leaves
# class c along the positive axis a.
NET = {5: (2, [(0, 0), (0, 1), (0, 2)]),
       6: (3, [(0, 0), (1, 1), (2, 2)]),
       7: (6, [(0, 0), (2, 1), (4, 2)])}
UNIFORM = (1, [(0, 0), (0, 1), (0, 2)])
CHARGED = (3, [(0, 0), (0, 1), (0, 2)])
S_DEPTH = 10.0     # depth of the s level below the p level, eV


def crystal(net, N, t, pi=0.0, sp=0.0, nk=6):
    """Band energy per atom (s shell removed), p+s populations, gap."""
    p, bonds = net
    span = np.pi if p == 1 else 2 * np.pi   # octant suffices if uniform
    k = (np.arange(nk) + 0.5) * span / nk
    kk = np.array(list(itertools.product(k, k, k)))
    h = np.zeros((len(kk), 4 * p, 4 * p), complex)
    for c in range(p):
        h[:, 4 * c, 4 * c] = -S_DEPTH
    for c, a in bonds:
        d = (c + 1) % p
        b = np.diag([0.0] + [t if x == a else -pi * t for x in range(3)])
        b[0, 1 + a], b[1 + a, 0] = sp * t, -sp * t
        blk = b[None] * np.exp(1j * kk[:, a])[:, None, None]
        h[:, 4*c:4*c+4, 4*d:4*d+4] += blk
        h[:, 4*d:4*d+4, 4*c:4*c+4] += blk.conj().transpose(0, 2, 1)
    w, v = np.linalg.eigh(h)
    order = np.argsort(w.ravel(), kind="stable")
    nf = len(kk) * N * p // 2
    occ = np.zeros(w.size)
    occ[order[:nf]] = 2
    occ = occ.reshape(w.shape)
    pop = np.einsum("kin,kn->i", np.abs(v) ** 2, occ) / len(kk)
    levels = w.ravel()[order]
    energy = (w * occ).sum() / (len(kk) * p) + 2 * S_DEPTH
    return energy, pop.reshape(p, 4).sum(1), levels[nf] - levels[nf - 1]


def neighbours(net, r):
    p, bonds = net
    c = sum(r) % p
    for a in range(3):
        for sign, start in ((1, c), (-1, (c - 1) % p)):
            if (start, a) in bonds:
                q = list(r)
                q[a] += sign
                yield tuple(q)


def reached(net, steps):
    seen, edge = {(0, 0, 0)}, {(0, 0, 0)}
    for _ in range(steps):
        edge = {q for r in edge for q in neighbours(net, r)} - seen
        seen |= edge
    return seen


reach = {}
for N in (5, 6, 7):
    for c in range(PERIOD[N]):
        assert len(list(neighbours(NET[N], (c, 0, 0)))) == 8 - N
    pop = crystal(NET[N], N, 1.0, nk=4)[1]
    assert np.allclose(pop, N, atol=1e-8)
    reach[N] = len(reached(NET[N], 10))
assert reach[5] == 1 + 3 * 10 * 11 // 2        # honeycomb connectivity
assert {sum(r) for r in reached(NET[5], 10)} == {0, 1}   # one flat slab
assert reach[6] == 21 and reach[7] == 2
e_neutral = crystal(NET[6], 6, 1.0, nk=4)[0]
e_charged, pop_charged, _ = crystal(CHARGED, 6, 1.0, nk=4)
bond_count = [len(list(neighbours(CHARGED, (c, 0, 0)))) for c in range(3)]
assert abs(e_neutral - e_charged) < 1e-8
assert np.allclose(pop_charged, 8 - np.array(bond_count), atol=1e-8)


# --- Pi coupling separates networks with equal bond counts --------------
def cluster(pos, p_electrons, pi):
    n = len(pos)
    h = np.zeros((3 * n, 3 * n))
    for i, j in itertools.combinations(range(n), 2):
        d = np.abs(np.subtract(pos[i], pos[j]))
        if d.sum() == 1:
            for b in range(3):
                x = 1.0 if d[b] == 1 else -pi
                h[3*i+b, 3*j+b] = h[3*j+b, 3*i+b] = x
    return 2 * np.linalg.eigvalsh(h)[:n * p_electrons // 2].sum() / n


cube = list(itertools.product((0, 1), repeat=3))
square = [(0, 0, 0), (1, 0, 0), (1, 1, 0), (0, 1, 0)]
hexagon = [(0, 0, 0), (1, 0, 0), (1, 1, 0), (1, 1, 1), (0, 1, 1), (0, 0, 1)]


def pi_gains(x):
    out = {}
    for name, N in (("layer", 5), ("helix", 6), ("dimer", 7)):
        out[name] = (crystal(NET[N], N, 1.0)[0]
                     - crystal(NET[N], N, 1.0, pi=x)[0])
    for name, pos, pe in (("cube", cube, 3), ("square", square, 4),
                          ("six-ring", hexagon, 4)):
        out[name] = cluster(pos, pe, 0.0) - cluster(pos, pe, x)
    return out


small = pi_gains(0.02)
assert abs(small["layer"] / (1.5 * 0.02 ** 2) - 1) < 0.05
for name in ("helix", "six-ring"):
    assert abs(small[name] / (2 * 0.02 ** 2) - 1) < 0.05
gains = pi_gains(0.25)
for name in ("cube", "square", "dimer"):
    assert abs(small[name]) < 1e-9 and abs(gains[name]) < 1e-9
assert gains["layer"] > 0.01 and gains["helix"] > 0.01

# --- Worked example -----------------------------------------------------
t_d, r_d, decay, m = 2.0, 0.24, 0.08, 1.8        # eV, nm, nm, -
PI, SP, U = 0.25, 0.6, 8.0                       # ratios, eV
strength = 2 / (m * t_d ** (m - 1))


def relaxed(net, N, pi, sp, nk):
    def total(t):
        rep = len(net[1]) / net[0] * strength * t ** m
        return crystal(net, N, t, pi, sp, nk)[0] + rep
    r = minimize_scalar(total, bounds=(0.2, 4), method="bounded",
                        options={"xatol": 1e-3})
    return r.x, r.fun


table, spacing = {}, {}
for N in (5, 6, 7):
    nk = {5: 8, 6: 6, 7: 3}[N]
    for tag, pi, sp in (("sigma", 0, 0), ("+pi", PI, 0), ("+pi+s", PI, SP)):
        tu, eu = relaxed(UNIFORM, N, pi, sp, 12)
        td, ed = relaxed(NET[N], N, pi, sp, nk)
        assert ed < eu
        gap = crystal(NET[N], N, td, pi, sp, nk)[2]
        table[N, tag] = (eu, ed, gap)
        if tag == "sigma":
            t_rel, e_rel = optimum(uniform_c(N), 1, m)
            assert abs(eu / (3 * e_rel * t_d) - 1) < 0.01
            assert abs(ed + (8 - N) * t_d * (1 - 1 / m)) < 1e-3
            spacing[N] = r_d - decay * np.log(t_rel)

# --- Electron repulsion: explicit probabilities of Slater determinants --
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9     # eV nm
soft = coulomb / U          # V(r) = coulomb/sqrt(r^2+soft^2), V(0) = U


def v_soft(r):
    return coulomb / np.sqrt(r ** 2 + soft ** 2)


def fluctuation_energy(h):
    c = np.linalg.eigh(h)[1][:, :2]
    sets = list(itertools.combinations(range(3), 2))
    prob = [np.linalg.det(c[list(s)]) ** 2 for s in sets]
    occ = [np.array([float(i in s) for i in range(3)]) for s in sets]
    mean = 2 * sum(p * o for p, o in zip(prob, occ))
    total = 0.0
    for p1, o1 in zip(prob, occ):
        for p2, o2 in zip(prob, occ):
            d = o1 + o2 - mean
            total += p1 * p2 * (U / 2 * (d @ d) + v_soft(2*r_d) * d[0]*d[2]
                                + v_soft(r_d) * d[1] * (d[0] + d[2]))
    return total


pair = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]], float)
trimer = np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]], float)
favour = fluctuation_energy(trimer) - fluctuation_energy(pair)
assert abs(favour - (U - v_soft(2 * r_d)) / 8) < 1e-9

# Cost of the charged arrangement: reciprocal sum against direct sum
a = spacing[6]
q0 = 2 * np.pi / 3 * np.ones(3)
g = 2 * np.pi * np.array(list(itertools.product(range(-5, 6), repeat=3)))
q = np.linalg.norm(q0 + g, axis=1)
b = soft / a
lattice_sum = coulomb / a * (4 * np.pi * b * k1(q * b) / q).sum()
x = np.array(list(itertools.product(range(-24, 25), repeat=3)))
r2 = (x ** 2).sum(1)
direct = (v_soft(a * np.sqrt(r2)) * np.cos(x @ q0)
          * np.exp(-0.015 * r2)).sum()
# the damping factor of the direct sum shifts it by about one per cent
assert abs(direct / lattice_sum - 1) < 0.06
mean_square = np.mean((pop_charged - 6) ** 2)
charge_cost = 0.5 * mean_square * lattice_sum
assert charge_cost > 0

# --- Output -------------------------------------------------------------
print(f"Inputs: t_d = {t_d} eV, r_d = {r_d} nm, decay = {decay} nm, m = {m}")
print(f"Inputs: pi ratio {PI}, s-p ratio {SP}, s depth {S_DEPTH} eV, U {U} eV")
for N in (5, 6, 7):
    print(f"{NAMES[N]}: N = {N}, filling = {FILL[N]:.4f}, "
          f"period = {PERIOD[N]}, bonds per atom = {8 - N}")
    print(f"  log slope (units 1/t), two phases: {slopes[N, 0.0]:.4f}, "
          f"{slopes[N, np.pi]:.4f}; "
          f"formula {1 / (2 * np.pi * np.sin(np.pi * FILL[N])):.4f}")
    rb = ring_result[N]
    print(f"  12-ring minimum {rb[0]:.5f} t_d, bound {rb[1]:.5f} t_d, "
          f"short bonds {rb[2]}")
    print(f"  atoms reached in 10 bonds: {reach[N]}")
    print(f"  uniform chain below separate dimers for m > {m_limit[N]:.3f}")
    print(f"  uniform spacing = {spacing[N]:.3f} nm")
    for tag in ("sigma", "+pi", "+pi+s"):
        eu, ed, gap = table[N, tag]
        print(f"  {tag}: uniform {eu:.3f}, distorted {ed:.3f}, "
              f"gain {eu - ed:.3f} eV/atom; gap {gap:.2f} eV")
print(f"12-ring, filling 2/3, m = 2.3: minimum {hard_best:.4f} t_d, "
      f"separate dimers {hard_dimers:.4f} t_d")
for mm in (1.8, 2.0, 2.2):
    eu = 3 * t_d * optimum(uniform_c(6), 1, mm)[1]
    ed = t_d * optimum(2, 1, mm)[1]
    et = t_d * optimum(2 * np.sqrt(2), 2, mm)[1]
    print(f"Se-like, m = {mm}: uniform {eu:.3f}, dimers {ed:.3f}, "
          f"trimers {et:.3f} eV/atom")
print(f"Second-neighbour repulsion V_2 = {v_soft(2 * r_d):.2f} eV")
print(f"Repulsion favours dimers over trimers by {favour:.3f} eV/atom")
print(f"  same, screened by a factor 3: {favour / 3:.3f} eV/atom")
print("Charged net: bonds", bond_count, "p electrons",
      [round(float(y) - 2, 3) for y in pop_charged])
print(f"  electrostatic cost = {charge_cost:.2f} eV/atom")
for name in ("layer", "cube", "helix", "six-ring", "square"):
    print(f"Pi gain at fixed t_d, {name}: "
          f"{abs(gains[name]) * t_d:.3f} eV/atom")
print(f"Thermal energy at 300 K = {const.k * 300 / const.e:.4f} eV")
print("ALL CHECKS PASSED")
```

Printed output:

```
Inputs: t_d = 2.0 eV, r_d = 0.24 nm, decay = 0.08 nm, m = 1.8
Inputs: pi ratio 0.25, s-p ratio 0.6, s depth 10.0 eV, U 8.0 eV
As-like: N = 5, filling = 0.5000, period = 2, bonds per atom = 3
  log slope (units 1/t), two phases: 0.1591, 0.1591; formula 0.1592
  12-ring minimum -5.33333 t_d, bound -5.33333 t_d, short bonds 6
  atoms reached in 10 bonds: 166
  uniform chain below separate dimers for m > 2.869
  uniform spacing = 0.285 nm
  sigma: uniform -1.943, distorted -2.667, gain 0.723 eV/atom; gap 4.00 eV
  +pi: uniform -2.071, distorted -2.860, gain 0.789 eV/atom; gap 2.08 eV
  +pi+s: uniform -2.406, distorted -3.295, gain 0.889 eV/atom; gap 1.74 eV
Se-like: N = 6, filling = 0.6667, period = 3, bonds per atom = 2
  log slope (units 1/t), two phases: 0.1842, 0.1834; formula 0.1838
  12-ring minimum -3.55556 t_d, bound -3.55556 t_d, short bonds 4
  atoms reached in 10 bonds: 21
  uniform chain below separate dimers for m > 2.183
  uniform spacing = 0.300 nm
  sigma: uniform -1.406, distorted -1.778, gain 0.372 eV/atom; gap 2.00 eV
  +pi: uniform -1.536, distorted -2.020, gain 0.484 eV/atom; gap 1.96 eV
  +pi+s: uniform -1.633, distorted -2.311, gain 0.678 eV/atom; gap 2.27 eV
halogen-like: N = 7, filling = 0.8333, period = 6, bonds per atom = 1
  log slope (units 1/t), two phases: 0.3183, 0.3183; formula 0.3183
  12-ring minimum -1.77778 t_d, bound -1.77778 t_d, short bonds 2
  atoms reached in 10 bonds: 2
  uniform chain below separate dimers for m > 2.769
  uniform spacing = 0.354 nm
  sigma: uniform -0.409, distorted -0.889, gain 0.480 eV/atom; gap 2.00 eV
  +pi: uniform -0.520, distorted -0.889, gain 0.369 eV/atom; gap 1.50 eV
  +pi+s: uniform -0.529, distorted -1.024, gain 0.495 eV/atom; gap 1.88 eV
12-ring, filling 2/3, m = 2.3: minimum -4.9058 t_d, separate dimers -4.5217 t_d
Se-like, m = 1.8: uniform -1.397, dimers -1.778, trimers -1.630 eV/atom
Se-like, m = 2.0: uniform -1.824, dimers -2.000, trimers -2.000 eV/atom
Se-like, m = 2.2: uniform -2.197, dimers -2.182, trimers -2.312 eV/atom
Second-neighbour repulsion V_2 = 2.81 eV
Repulsion favours dimers over trimers by 0.649 eV/atom
  same, screened by a factor 3: 0.216 eV/atom
Charged net: bonds [3, 3, 0] p electrons [3.0, 3.0, 6.0]
  electrostatic cost = 2.32 eV/atom
Pi gain at fixed t_d, layer: 0.190 eV/atom
Pi gain at fixed t_d, cube: 0.000 eV/atom
Pi gain at fixed t_d, helix: 0.234 eV/atom
Pi gain at fixed t_d, six-ring: 0.225 eV/atom
Pi gain at fixed t_d, square: 0.000 eV/atom
Thermal energy at 300 K = 0.0259 eV
ALL CHECKS PASSED
```
